A wrong gyration frequency from the susceptibility of a vortex

The attempt in lines W1 to W4 below is wrong. It takes the stiffness of the rigid-vortex model, a static model for the initial susceptibility of a disc, and uses it for the frequency at which the vortex core circles the centre. The frequency it reaches is too high.

PREMISES

Beside "a disc". SI units are used. The disc has radius R, thickness L and volume V = πR²L, and its axis is z. Its aspect ratio is β = L/R. Points in its plane have polar coordinates r = ρR and φ, combined in the complex number ζ = ρ exp(iφ). The magnetisation is Ms m, where the unit vector m has polar angle Θ and azimuth Φ and does not depend on z. The energy is the sum of exchange energy, with density A(∇m)², magnetostatic energy and, when a field is applied, Zeeman energy. The model has no anisotropy, pinning, damping or thermal noise. The motion obeys the Landau–Lifshitz equation dm/dt = −γμ₀ m × Heff, with γ > 0 and Heff the effective field of this energy.

Beside "a vortex". In the centred vortex m circulates anticlockwise, Φ = φ + π/2. Within a core of radius b, Θ rises monotonically from 0 to π/2; outside it, m lies in the plane. The core keeps its profile when it moves, and core corrections that vanish with b/R are dropped. The centred vortex is taken to be an energy minimum, with an energy that is positive definite to second order in small deviations, and with gyration as its mode of lowest frequency. The core position is s = (X, Y), its distance from the centre is s = aR, and energies are kept to second order in a.

Beside "stiffness". Define

lex² = A/(½μ₀Ms²), ε = lex²/R², E₀ = ½μ₀Ms²V,

so that πAL = εE₀. A displaced pattern has an energy E₀Na² above that of the centred vortex, which defines its dimensionless stiffness N. Writing the same energy as ½κs² gives

κ = πμ₀Ms²L N. (1)

Beside "Ni". The disc has R = 400 nm and L = 40 nm, so β = 0.100. The spin moment of Ni is 0.57 μB per atom (compiled value, Ekholm 2018). The atom density, 9 × 10²⁸ m⁻³, the exchange stiffness, A = 10⁻¹¹ J/m, and the Landé factor, 2, are assumed parameters, and the numerical results belong to this model of the disc. They give Ms = 4.76 × 10⁵ A/m, γ/2π = 28.0 GHz/T, lex = 8.39 nm and ε = 4.39 × 10⁻⁴.

THE STATIC MODEL

Beside "a mean moment Ms s/R". The rigid model translates the whole pattern. With the core at (s, 0) the azimuth is Φ = π/2 + arg(ζ − a), which differs from that of the centred vortex by δΦ = a sinφ/ρ to first order. Turning the azimuthal unit vector through δΦ adds a radial component −δΦ. Its x component averages to zero over the disc, and its y component has the mean

⟨my⟩ = −(1/π) ∫₀¹ ρ dρ ∫ δΦ sinφ dφ = −a, (2)

with φ running over a full turn. The mean magnetisation has modulus Ms s/R and is perpendicular to the displacement.

Beside "why Nx appears". The magnetic charge density is −Ms∇·m in the volume, and the surface charge is Ms times the outward component of m. A translated vortex has no divergence. The charges that the core puts on the two faces move with it and keep their self-energy. They are odd under reflection in the midplane, whereas edge and volume charges are even, so the two sets have no mutual energy. What remains is the edge charge −Ms a sinφ. This is the charge of a disc uniformly magnetised to Ms a along −y. Its energy is therefore E₀Nx a², where Nx is the volume-averaged in-plane demagnetising factor.

Beside "the value of Nx". The energy of a charge density q is μ₀/8π times the double volume integral of qq′ divided by the distance. For two vertical lines through the disc, a distance Rd apart, the two integrals over z of the inverse distance give twice the product L w(β/d), where

w(x) = asinh x − (√(1 + x²) − 1)/x.

Take a charge density q = −(Ms a/R) g(ρ) sinφ. At fixed Δ = φ − φ′, the integral of sinφ sinφ′ over a full turn is π cosΔ. Collecting the factors gives

Em = E₀a² ∫₀¹∫₀¹ g(ρ) g(ρ′) K(ρ, ρ′) ρρ′ dρ dρ′, (3)

K(ρ, ρ′) = (1/π) ∫ w(β/d) cosΔ dΔ, d² = ρ² + ρ′² − 2ρρ′ cosΔ,

with Δ running from 0 to π. The edge charge has g = δ(ρ − 1), the delta function being counted wholly inside the disc. Hence Nx = K(1, 1), which is 0.0618 here.

Beside "the minus sign of the exchange term". Outside the core the exchange energy is AL times the area integral of (∇Φ)². For the rigid pattern (∇Φ)² is the inverse square of the distance from the core. Let the edge lie at distance D(ψ) from the core in the direction ψ. The radial integral gives ln(D/b). By the theorem of intersecting chords D(ψ)D(ψ + π) = R² − s², so the integral over ψ is π ln[(R² − s²)/b²]. The displacement changes the exchange energy by πAL ln(1 − a²), which is −εE₀a² to second order. The rigid stiffness is

N₀ = Nx − ε = 0.0614. (4)

Beside "the initial susceptibility". A field H along −y adds the Zeeman energy −μ₀MsVHa. The sum E₀(N₀a² − 2aH/Ms) is least at a = H/(N₀Ms). The mean magnetisation Ms a divided by H is

χ₀ = 1/(Nx − lex²/R²) = 16.3. (5)

Extrapolating this linear response to s = R defines the estimate Han = Ms(Nx − lex²/R²) of the annihilation field, with μ₀Han = 36.7 mT.

Beside "the equation of the core". For a pattern fixed by the two coordinates X and Y, the Landau–Lifshitz equation reduces to Thiele's equation

G ẑ × ds/dt = −∂E/∂s, G = (MsL/γ) ∫ m·(∂m/∂X × ∂m/∂Y) dx dy. (6)

The integrand vanishes where m stays in the plane, since the three vectors are then coplanar. In a rigidly moving core it is sinΘ (dΘ/dr)/r. Its area integral is 2π, so G = 2πMsL/γ = 6.80 × 10⁻¹³ kg/s.

THE WRONG ATTEMPT

W1. By (1) and (5), the rigidly displaced vortex has the stiffness κ₀ = πμ₀Ms²L/χ₀ = 0.00219 J/m².

W2. A gyrating vortex is this same displaced pattern carried round the centre, so the restoring force on its core is −κ₀s.

W3. With this force, (6) is solved by an anticlockwise circle of angular frequency ω = κ₀/G.

W4. Therefore ω = γμ₀Ms/(2χ₀), and the disc gyrates at f₀ = ω/2π = 514 MHz. This answer is wrong.

THE SYMPTOM

Beside W3: κ/G is a ceiling. Small oscillations of a Hamiltonian system about an energy minimum, where the quadratic energy is positive definite, have normal coordinates Qj and Pj, in which

E = ½ Σ ωj (Qj² + Pj²), 0 < ω₁ ≤ ω₂ ≤ …

Here ω₁ is the gyration frequency. Take any trial pattern that is linear in X and Y for small displacements, and carry its core round a circle of radius s, with an angle τ running from 0 to 2π. Each Qj and Pj is then a sinusoid in τ, so dQj/dτ and Qj have the same mean square.

For the Landau–Lifshitz equation the action ∮ Σ Pj dQj of a loop is, up to its sign, Ms/γ times the solid angle enclosed by m, integrated over the volume. By (6) its modulus is Gπs². Divide by 2π, denote the mean over τ by a bar, and use the fact that a product of two real numbers is at most half the sum of their squares:

½Gs² ≤ mean of ½ Σ (Pj² + Qj²) ≤ Ē/ω₁ = ½κs²/ω₁.

It follows that

ω₁ ≤ κ/G (7)

for every such trial pattern. If W4 were the gyration frequency, no other pattern could give a smaller κ/G.

Beside W2: a second pattern with the same core position. Add to the rigid pattern a twist of adjustable strength λ:

Φ = π/2 + arg(ζ − a) + λ arg(1 − aζ). (8)

For a displacement in another direction the whole pattern is rotated accordingly. The added term is smooth inside the disc and vanishes at the core centre ζ = a. To first order

δΦ = a (1/ρ − λρ) sinφ.

The twist multiplies the integrand of G by 1 − λr²/R². That integrand is confined to r < b and has one sign, so the relative change of G is at most |λ|b²/R², which is dropped under the premises. All these patterns share one G.

Beside "where the charge goes". The radial component of m is now −a(1/ρ − λρ) sinφ. At the edge it gives the charge −Ms a(1 − λ) sinφ. Its divergence is (2λa/R) sinφ. In the notation of (3),

g(ρ) = (1 − λ) δ(ρ − 1) + 2λ. (9)

The twist takes charge from the edge and spreads it over the volume. The centred vortex has neither edge nor volume charge, so these first-order charges fix the magnetostatic energy to second order in a. The term of (3) linear in λ is −2λ(Nx − Nc)E₀a², where

Nc = 2 ∫₀¹ K(1, ρ) ρ dρ = 0.0249.

Beside "what the twist costs in exchange". Measure lengths in units of R. By the Cauchy–Riemann equations the scalar product of the gradients of arg(ζ − a) and arg(1 − aζ) equals that of the gradients of ln|ζ − a| and ln|1 − aζ|. The last function is harmonic in the disc. Green's theorem turns the area integral of the product into the edge integral of ln|ζ − a| times the radial derivative of ln|1 − aζ|. Each factor is −a cosφ to first order, so the integral is πa². The cross term in (∇Φ)² thus adds 2λπALa² = 2λεE₀a².

Beside W4: the test fails. Adding the two linear terms to (4) gives

N(λ) = N₀ − 2λ(N₀ − Nc) + terms in λ².

In this disc N₀ exceeds Nc, and the slope dN/dλ at λ = 0 is −0.0729. A small positive twist lowers κ and leaves G and the core position unchanged. It therefore produces a ceiling (7) that lies below the frequency claimed in W4. This is the symptom: the supposed frequency drops at first order when the spins outside the core are allowed to turn.

THE FAULTY LINE

Beside W2. This line is at fault. W1 is the correct stiffness of one prescribed pattern, and W3 solves (6) correctly for the force it is given. W2 adds the claim that the moving vortex keeps that pattern. Yet the gyrotropic constant G comes from the core, while the energy Nx comes from the edge, and a twist can reduce the edge charge without altering G. By (7), among patterns that share one G, the lowest ceiling comes from the one with the least energy at a given core displacement. The rigid pattern does not meet that condition. What W1 and W3 establish is the inequality ω₁ ≤ γμ₀Ms/(2χ₀).

THE MENDED DERIVATION

Beside "a charge-free edge". Put λ = 1 in (8). On the edge |ζ| = 1, and

(ζ − a)(1 − aζ) = ζ |1 − aζ|².

The two arguments then add up to φ, so Φ = φ + π/2 on the edge for every a between 0 and 1. The magnetisation stays tangential and the edge carries no charge. The added phase is, up to a constant, that of an image vortex at ζ = 1/a, outside the disc.

Beside "the energy of the volume charge". With λ = 1, only the uniform volume term of (9) remains, and (3) gives E₀Nv a² with

Nv = 4 ∫₀¹∫₀¹ K(ρ, ρ′) ρρ′ dρ dρ′.

The region ρ < ρ′ supplies half of this integral. Substituting ρ = uρ′ there, and using the fact that w depends on the ratio β/d, expresses Nv through the function Nc at other aspect ratios:

Nv(β) = 4 ∫₀¹ ρ³ Nc(β/ρ) dρ = 0.0323.

Beside "the exchange term changes sign". The gradient of arg(1 − aζ) has modulus a/R to first order, so its square adds λ²εE₀a². Together with the rigid term and the cross term, the exchange contribution to N is

ε(λ² + 2λ − 1) = ε[2λ² − (1 − λ)²].

This is −ε for the rigid pattern and +2ε for the charge-free edge, both with a core of fixed profile. The stiffness of the charge-free-edge model is

N₁ = Nv + 2ε = 0.0332. (10)

Beside "the mended frequency". Replace κ₀ in W2 by κ₁ = πμ₀Ms²LN₁. Equation (6) gives

ω = κ₁/G = ½γμ₀Ms (Nv + 2lex²/R²), (11)

or f₁ = ω/2π = 278 MHz. Both f₀ and f₁ are ceilings on the gyration frequency. Since f₁ is the lower, it is the closer of the two.

Beside "the best twist". Inserting (9) in (3) and adding the exchange contribution gives, for any λ,

N(λ) = (1 − λ)²N₀ + 2λ(1 − λ)Nc + λ²N₁. (12)

The coefficient of λ², N₀ − 2Nc + N₁, is positive here. The minimum lies at

λmin = (N₀ − Nc)/(N₀ − 2Nc + N₁) = 0.815,

and its value is

Nmin = (N₀N₁ − Nc²)/(N₀ − 2Nc + N₁) = 0.0317.

The lowest ceiling in the family (8) is fmin = γμ₀MsNmin/4π = 265 MHz. The charge-free-edge value lies 4.8% above it.

THE SIZE OF THE ERROR

Beside the three results. For the model Ni disc:

Rigid pattern, λ = 0: κ = 0.00219 J/m², frequency 514 MHz.
Charge-free edge, λ = 1: κ = 0.00119 J/m², frequency 278 MHz.
Best twist, λ = λmin: κ = 0.00113 J/m², frequency 265 MHz.

The wrong attempt exceeds the charge-free-edge result by 236 MHz, a factor N₀/N₁ = 1.85. By (7) the gyration frequency of the model is at most fmin, so W4 overestimates it by a factor of at least 1.94. The ratios do not contain γ, and they depend on Ms and A through ε alone. With ε set to zero, f₀/f₁ becomes the geometric ratio Nx/Nv = 1.91.

Beside "a thinner disc". As β tends to zero at fixed d, w(β/d) approaches β/(2d). In Nc and Nv the factor 1/d is integrated over an area and the integrals converge, so Nc/β and Nv/β tend to constants. In Nx it is integrated along the edge, where it gives dΔ/Δ, cut off at Δ of order β. The leading term of Nx is therefore (β/2π) ln(1/β). In a sequence of ever thinner discs with ε/β tending to zero, f₀/f₁ grows as ln(1/β), and λmin tends to 1.

Beside "the susceptibility after the repair". The twist also changes the moment. Inserting the twisted δΦ in (2) gives ⟨my⟩ = −ξa, with ξ = 1 − λ/3. In a field the trial energy is E₀(Na² − 2ξaH/Ms), whose least value is −½μ₀V(ξ²/N)H². The minimum over all patterns, −½μ₀VχH², is at least as low. Hence the initial susceptibility χ has a floor:

χ ≥ ξ²/N(λ). (13)

The rigid pattern gives χ₀ = 16.3. The charge-free edge has ξ = 2/3 and gives χ₁ = 4/(9N₁) = 13.4. Here the rigid value is the higher floor, and so the closer of the two. Minimising the energy over the two amplitudes (1 − λ)a and λa independently gives the highest floor in the family, (N₁ − 4Nc/3 + 4N₀/9)/(N₀N₁ − Nc²) = 19.2.

Beside "why the ranking reverses". The susceptibility ranks the patterns (8) by their energy at a given moment, N/ξ². The frequency ranks them by their energy at a given core displacement, N. For a single pattern with trial susceptibility χλ = ξ²/N the two are related by

κ/G = γμ₀Ms ξ²/(2χλ),

and so f₀/f₁ = (9/4)(χ₁/χ₀). In this disc χ₁ is 18% below χ₀, but the charge-free pattern moves its core 3/2 times as far for the same moment. The resulting factor 9/4 outweighs the difference in susceptibility, and it puts the frequency of the wrong attempt 85% above the mended value (11).